# Small irreps of $P6_3/mmc$ and band sticking on the top face

## 1. Premises and conventions

- The one-electron Hamiltonian $\mathcal H$ is invariant under the space group $P6_3/mmc$ and under time reversal $\Theta$.
- The sign $\eta$ is the value of a rotation by $2\pi$. Scalar wave functions have $\eta=+1$ (single-valued irreps). Spinors have $\eta=-1$ (double-valued irreps, spin–orbit coupling allowed).
- With $\mathcal K$ for complex conjugation, $\Theta=\mathcal K$ on scalars and $\Theta=i\sigma_y\mathcal K$ on spinors. Thus $\Theta^2=\eta$. It commutes with all space-group operations and sends $\mathbf k$ to $-\mathbf k$.
- The operation $\{R|\mathbf t\}$ maps $\mathbf r$ to $R\mathbf r+\mathbf t$. It maps $\psi(\mathbf r)$ to $\psi(R^{-1}(\mathbf r-\mathbf t))$, times a spin matrix for spinors. A lattice translation $\mathbf t$ therefore multiplies a Bloch state by $e^{-i\mathbf k\cdot\mathbf t}$.
- The lattice vectors are $\mathbf a_1=a(1,0,0)$, $\mathbf a_2=a(-\tfrac12,\tfrac{\sqrt3}{2},0)$ and $\mathbf a_3=c(0,0,1)$. The translation by $\mathbf a_3$ is called $T$.
- The Pauli matrices $\sigma_i$ act on spin. Two further commuting sets, $\tau_i$ and $\rho_i$, act on representation spaces. We write $\omega=e^{2\pi i/3}$.

With the origin at an inversion centre on the screw axis, the group is generated by the lattice translations and four operations:

| Operation | Action on $(x,y,z)$ | Spin matrix |
|---|---|---|
| threefold rotation $C$ | rotation by $2\pi/3$ about $z$ | $e^{2\pi i\sigma_z/3}$ |
| twofold screw $S$ | $(-x,-y,z+c/2)$ | $-i\sigma_z$ |
| inversion $P$ | $(-x,-y,-z)$ | $1$ |
| mirror $M$ | $(-x,y,z)$ | $-i\sigma_x$ |

Of the two spin matrices $\pm e^{-i\pi\sigma_z/3}$ belonging to $C$, we have chosen the one with $C^3=1$. The hcp sites $\pm(0,a/\sqrt3,c/4)$ are mapped onto each other, modulo the lattice, by all four operations.

Two products are needed:

$$Z=SP:\ (x,y,z)\mapsto(x,y,\tfrac c2-z),\qquad U=MP:\ (x,y,z)\mapsto(x,-y,-z).$$

So $Z$ is the mirror in the plane $z=c/4$, and $U$ is a twofold rotation about $x$.

## 2. The operator algebra on the top face

Two screws give a rotation by $2\pi$ and a translation by $\mathbf a_3$. Conjugation by $P$ reverses the translation part of the screw. Hence

$$S^2=\eta T,\qquad PSP=T^{-1}S.$$

It follows that

$$Z^2=S(PSP)=\eta,\qquad PZ=T^{-1}S=T^{-1}ZP.$$

The coordinate maps of $M$ and $Z$ commute, while their spin matrices anticommute. So $MZ=\eta ZM$. The mirror $M$ commutes with $P$ and reverses the sense of $C$. Both $P$ and $Z$ commute with $C$.

The top face of the Brillouin zone is the hexagon $k_z=\pi/c$. Since $k_z=\pm\pi/c$ are equivalent, every operation maps the face to itself. On its Bloch states $T=e^{-i\pi}=-1$, and the relations become

$$C^3=P^2=1,\qquad M^2=Z^2=\eta,\qquad MCM^{-1}=C^{-1},$$

$$PZ=-ZP,\qquad MZ=\eta ZM,\qquad [C,P]=[C,Z]=[M,P]=0. \tag{1}$$

For $U=MP$ they give

$$U^2=\eta,\qquad UCU^{-1}=C^{-1},\qquad UZ=-\eta ZU,\qquad [U,P]=0. \tag{2}$$

Relations (1) bring any product into the form $\pm C^pM^qP^rZ^s$ with $p\in\{0,1,2\}$ and $q,r,s\in\{0,1\}$. These 24 products correspond to the 24 elements of the point group $D_{6h}$. So (1) fixes the whole multiplication table.

## 3. Small groups and the counting rule

The small group of $\mathbf k$ consists of the operations that fix $\mathbf k$ modulo a reciprocal lattice vector. A small irrep is an irrep of this group in which each translation acts as $e^{-i\mathbf k\cdot\mathbf t}$.

Small irreps of given $\eta$ are the projective irreps, with one fixed factor system, of the small group modulo translations. If that finite group has order $n$, the dimension theorem for projective representations gives

$$\sum_\nu d_\nu^2=n. \tag{3}$$

A list of inequivalent irreps that satisfies (3) is therefore complete.

On the face, $Z$ leaves $(k_x,k_y)$ unchanged and belongs to every small group. On $(k_x,k_y)$, $C$ rotates by $2\pi/3$, $P$ rotates by $\pi$, $M$ reverses $k_x$ and $U$ reverses $k_y$. These generate the 12 symmetries of the hexagon. They divide it into 12 equivalent triangles, each spanned by the centre A, an edge midpoint L and a corner H. Take as representatives

$$\mathrm A=\Big(0,0,\frac\pi c\Big),\qquad \mathrm L=\Big(0,\frac{2\pi}{\sqrt3a},\frac\pi c\Big),\qquad \mathrm H=\Big(\frac{4\pi}{3a},0,\frac\pi c\Big).$$

Opposite edges differ by a reciprocal lattice vector, and so do alternate corners. Hence $P$ fixes L, $C$ fixes H, and $U$ fixes each point of the edge through L.

| Locus | Generators besides translations | $n$ |
|---|---|---|
| A | $C,M,P,Z$ | 24 |
| L | $M,P,Z$ | 8 |
| H | $C,U,Z$ | 12 |
| line A–L ($k_x=0$) | $M,Z$ | 4 |
| lines A–H ($k_y=0$) and L–H (edge through L) | $U,Z$ | 4 |
| general point | $Z$ | 2 |

## 4. The small irreps

Put $\kappa=1$ for $\eta=+1$ and $\kappa=i$ for $\eta=-1$. Then $\kappa^2=\eta$, and $Z$ has eigenvalues $\zeta=\pm\kappa$.

### Points L and A

Define $N=M$ for $\eta=+1$ and $N=U$ for $\eta=-1$. By (1) and (2), in both cases $N$ commutes with $P$ and $Z$, and

$$N^2=\eta,\qquad NCN^{-1}=C^{-1}.$$

Since $M=UP$, we may use $N$ as a generator in place of $M$. The generators then fall into two mutually commuting sets, $(P,Z)$ and $(C,N)$.

The operator $P$ anticommutes with $Z$, so it exchanges the two eigenspaces of $Z$. If $Z\psi=\kappa\psi$, then in the basis $(\psi,P\psi)$

$$P=\tau_x,\qquad Z=\kappa\tau_z. \tag{4}$$

These generate all $2\times2$ matrices, so they act irreducibly.

**At L** the generator $C$ is absent, and $N$ commutes with the whole small group. By Schur's lemma $N=\pm\kappa$. With (4) this gives two inequivalent irreps of dimension 2. They are complete, because $2^2+2^2=8$.

**At A** the eigenvalues of $C$ are $1,\omega,\omega^*$.

- For $C=1$ the two irreps of L reappear.
- Otherwise $N$ exchanges the eigenvalues $\omega$ and $\omega^*$, and

$$C=e^{2\pi i\rho_z/3},\qquad N=\kappa\rho_x. \tag{5}$$

The matrices (5) generate all $2\times2$ matrices in the $\rho$ space. Together with (4) they generate all $4\times4$ matrices and form an irrep of dimension 4. The list is complete, because $2^2+2^2+4^2=24$.

The dimensions at L and A are thus the same for both values of $\eta$.

### Point H

The commuting operators $C$ and $Z$ have joint eigenvectors, labelled $(\chi,\zeta)$. By (2), $U$ maps these labels as

$$(\chi,\zeta)\mapsto(\chi^*,-\eta\zeta). \tag{6}$$

**Single-valued.** Here $\zeta$ changes sign, so no label is fixed. The six labels form three pairs, each carrying a representation $\mathrm H^{(m)}$:

$$C=\mathrm{diag}(\omega^m,\omega^{-m}),\qquad Z=\tau_z,\qquad U=\tau_x,\qquad m=0,\pm1. \tag{7}$$

Each is irreducible, since $Z$ and $U$ generate all $2\times2$ matrices. They are inequivalent, since $C$ takes three different values on the vector with $Z=+1$. They are complete, because $3\cdot2^2=12$.

**Double-valued.** Now $Z$ commutes with the whole small group, so $Z=\pm i$ is a scalar in each irrep.

- For $\chi=1$ the label is fixed by (6), and $U=\pm i$ independently of $Z$. This gives four irreps of dimension 1.
- For $\chi=\omega,\omega^*$ the matrices are $C=e^{2\pi i\rho_z/3}$ and $U=i\rho_x$. This gives one irrep of dimension 2 for each sign of $Z$.

The list is complete, because $4\cdot1^2+2\cdot2^2=12$.

### Lines and general points

Each line has two generators. If they commute, there are four irreps of dimension 1. If they anticommute, there is one of dimension 2, built as in (4).

- On A–L, $MZ=\eta ZM$. The dimensions are $1,1,1,1$ for scalars and $2$ for spinors.
- On A–H and L–H, $UZ=-\eta ZU$. The dimensions are $2$ for scalars and $1,1,1,1$ for spinors.

A general point has two irreps of dimension 1, with $Z=\pm\kappa$.

## 5. Time reversal and sticking on the whole face

**Lemma (Kramers).** A finite-dimensional space invariant under an antiunitary operator $Q$ with $Q^2=-1$ has even dimension.

*Proof.* Antiunitarity means $\langle Q\phi|Q\psi\rangle=\langle\psi|\phi\rangle$. Setting $\phi=Q\psi$ gives

$$-\langle\psi|Q\psi\rangle=\langle\psi|Q\psi\rangle,$$

so $Q\psi$ is orthogonal to $\psi$. The plane spanned by the two is invariant under $Q$, and so is its orthogonal complement. Induction completes the proof.

Take $Q=\Theta S$, which commutes with $\mathcal H$. It maps

$$(k_x,k_y,k_z)\xrightarrow{\ S\ }(-k_x,-k_y,k_z)\xrightarrow{\ \Theta\ }(k_x,k_y,-k_z).$$

So it fixes every point of the top face, modulo $2\pi/c$ in $k_z$. Its square is

$$Q^2=\Theta^2S^2=\eta\cdot\eta T=e^{-ik_zc}=-1\qquad\text{at }k_z=\pi/c. \tag{8}$$

By the lemma, **every level on the AHL face has even multiplicity**, for either $\eta$.

For $\eta=+1$ this counts orbital states, so the orbital bands stick in pairs over the whole face. If $\mathcal H$ does not depend on spin, each orbital state carries two spin states. The total multiplicity is then a multiple of four.

### The complete set of symmetries at $\mathbf k$

The operator $W=P\Theta$ fixes every $\mathbf k$. Any other antiunitary operation that fixes $\mathbf k$ is $W$ times an element of the small group; for instance $Q=ZW$. The small group and $W$ therefore generate all operations that fix $\mathbf k$. From (1),

$$W^2=\eta,\qquad WZ=-ZW,\qquad [W,C]=[W,M]=[W,P]=[W,U]=0. \tag{9}$$

Call a multiplicity *enforced* if it is the dimension of a space that is irreducible under the small group together with $W$. A reducible level is not protected: the projector onto one invariant part commutes with all these operations, and adding a multiple of it shifts that part alone.

If $Z\psi=\zeta\psi$, the antilinearity of $W$ gives

$$Z(W\psi)=-W(\zeta\psi)=-\zeta^*\,W\psi. \tag{10}$$

### Single-valued case

Here $\zeta=\pm1$, so $W$ reverses $\zeta$. It joins the one-dimensional irreps in pairs, on A–L and at general points.

It enlarges none of the other irreps, because (9) can be satisfied within each of them:

- In the two-dimensional irreps (4) and (7), take $W=\tau_x\mathcal K$. It squares to $+1$, anticommutes with $\tau_z$, and commutes with $\tau_x$ and with $\mathrm{diag}(\omega^m,\omega^{-m})$.
- In the four-dimensional irrep at A, take $W=\rho_x\tau_x\mathcal K$. The factor $\rho_x$ undoes the conjugation of $C$ in (5).

Restricting these two-dimensional matrices to the generators of a line or a general point shows that the enforced orbital multiplicity there is 2.

## 6. Spin–orbit coupling

For spinors $\zeta=\pm i$, so $-\zeta^*=\zeta$. By (10), $W$ now **preserves** the mirror eigenvalue. Split a level into its eigenspaces of $Z$:

$$V=V_{+i}\oplus V_{-i}.$$

Each is invariant under $W$, and $W^2=-1$. By the lemma each has even dimension.

On each of them $Q=ZW=\pm iW$. So $Q\psi$ and $W\psi$ are the same state up to a phase, and (8) adds no second doubling. The two eigenspaces are tied together if the small group contains an element that anticommutes with $Z$.

### On A–L, including A and L

The small group contains $M$, and $MZ=-ZM$. Thus $M$ maps $V_{+i}$ one-to-one onto $V_{-i}$, and

$$\dim V=2\dim V_{+i}\in\{4,8,12,\dots\}. \tag{11}$$

Dimension 4 is attained by

$$P=\tau_x,\qquad Z=i\tau_z,\qquad U=i\rho_x,\qquad W=i\rho_y\mathcal K,$$

with $M=UP$ and with $C=1$ or $C=e^{2\pi i\rho_z/3}$. These obey (1), (2) and (9), because $i\rho_y\mathcal K$ commutes with each $i\rho_j$ and with $\tau_x$, and anticommutes with $i\tau_z$.

For $C=1$ this space joins the two irreps with $U=\pm i$, at A and at L. For the other choice of $C$ it is the four-dimensional irrep at A. Restricted to $M$, $Z$ and $W$, it serves the line A–L. The enforced multiplicity is 4 throughout.

### Elsewhere on the face

The remaining small groups are generated by $Z$ and some or none of $C$ and $U$. All of these commute with $Z$. For either sign of $Z$, the $2\times2$ matrices

$$Z=\pm i,\qquad U=i\rho_x,\qquad C=1\ \text{or}\ e^{2\pi i\rho_z/3},\qquad W=i\rho_y\mathcal K \tag{12}$$

obey all the relations among these generators. In particular $WZ=-ZW$ holds because $W$ conjugates the scalar $\pm i$.

At H, the choice $C=1$ joins two one-dimensional irreps, and the other choice is a two-dimensional irrep. Every double-valued irrep at H occurs in (12). So does every one on A–H, on L–H and at general points, by restriction. The enforced multiplicity at all these points is 2.

## 7. Result

For a one-electron Hamiltonian invariant under $P6_3/mmc$ and time reversal:

| Locus | Single-valued irreps | Enforced with $\Theta$ | Double-valued irreps | Enforced with $\Theta$ |
|---|---|---|---|---|
| A | 2, 2, 4 | 2, 2, 4 | 2, 2, 4 | 4, 4 |
| L | 2, 2 | 2, 2 | 2, 2 | 4 |
| H | 2, 2, 2 | 2, 2, 2 | 1, 1, 1, 1, 2, 2 | 2, 2, 2, 2 |
| A–L | 1, 1, 1, 1 | 2, 2 | 2 | 4 |
| A–H, L–H | 2 | 2 | 1, 1, 1, 1 | 2, 2 |
| general point | 1, 1 | 2 | 1, 1 | 2, 2 |

The single-valued columns count orbital states. The double-valued columns count states including spin.

Without spin–orbit coupling, $(\Theta S)^2=-1$ sticks the orbital bands in pairs over the whole AHL face, which makes four states with spin. With spin–orbit coupling, fourfold degeneracy on the face is enforced only along the lines A–L, end points included.

## 8. Illustration: AB graphite at H

### Model

Layer 1 has sites $\alpha_1=(0,0,c/4)$ and $\beta_1=(0,a/\sqrt3,c/4)$. Layer 2 has $\alpha_2=-\alpha_1$ and $\beta_2=-\beta_1$. Write $\ell=+1$ for layer 1, $\ell=-1$ for layer 2, and $\sigma=\pm1$ for the eigenvalue of $\sigma_z$.

Each site carries one $p_z$ orbital, and the orbitals are taken as orthonormal. The Bloch sums are $|j\rangle\propto\sum_{\mathbf r}e^{i\mathbf k\cdot\mathbf r}|\mathbf r\rangle$, summed over the sites of sublattice $j$. The model has four terms:

- an energy $\Delta$ on the $\alpha$ sites;
- hopping $-\gamma_0$ between nearest neighbours in a layer;
- hopping $\gamma_1$ between $\alpha$ sites a distance $c/2$ apart;
- spin–orbit hopping $\langle\mathbf r|\mathcal H|\mathbf r+\mathbf e_n\rangle=\pm i\sigma\lambda/(3\sqrt3)$ along $\mathbf e_n=\mathbf a_1,\mathbf a_2,-\mathbf a_1-\mathbf a_2$, with the upper sign on $\alpha_1,\beta_2$ and the lower sign on $\beta_1,\alpha_2$.

Summing the phases over neighbours gives, in the basis $(\alpha_1,\beta_1,\alpha_2,\beta_2)$,

$$\mathcal H_\sigma=\begin{pmatrix}\Delta+\sigma\lambda s&-\gamma_0f&g&0\\-\gamma_0f^*&-\sigma\lambda s&0&0\\g&0&\Delta-\sigma\lambda s&-\gamma_0f^*\\0&0&-\gamma_0f&\sigma\lambda s\end{pmatrix}, \tag{13}$$

$$f=e^{ik_ya/\sqrt3}+2\cos\frac{k_xa}{2}\,e^{-ik_ya/(2\sqrt3)},\qquad g=2\gamma_1\cos\frac{k_zc}{2},$$

$$s=-\frac{2}{3\sqrt3}\sum_n\sin(\mathbf k\cdot\mathbf e_n)=\frac{8}{3\sqrt3}\prod_n\sin\frac{\mathbf k\cdot\mathbf e_n}{2}.$$

The product form follows from $\sum_n\mathbf e_n=0$.

The model meets the premises of Section 1:

- $C$ leaves $f$ and $s$ unchanged.
- $P$ exchanges the layers and reverses $\mathbf k$, which conjugates $f$ and reverses $s$.
- $M$ reverses $k_x$ and $\sigma$; $f$ is even and $s$ is odd in $k_x$.
- $Z$ reverses $k_z$, in which $g$ is even.
- $\Theta$ reverses $\mathbf k$ and $\sigma$ and conjugates the matrix.

### Bands on the face

At $k_z=\pi/c$ we have $g=0$, and (13) separates into one $2\times2$ block per layer. The eigenvalues are

$$E_\pm=\frac\Delta2\pm\sqrt{\Big(\frac\Delta2+\ell\sigma\lambda s\Big)^2+\gamma_0^2|f|^2}. \tag{14}$$

For $\lambda=0$ they depend on neither $\ell$ nor $\sigma$. Each band is fourfold over the whole face, as (8) requires.

For $\Delta\lambda\neq0$ the energies for $\ell\sigma=+1$ and $\ell\sigma=-1$ coincide if and only if $s=0$. On the hexagon $|\mathbf k\cdot\mathbf e_n|\le4\pi/3$, so $s=0$ requires $\mathbf k\cdot\mathbf e_n=0$ for some $n$. These are the lines A–L, in agreement with (11) and (12).

### Symmetry labels at H

At H, $f=0$ and $s=1$, so (13) is diagonal. Both $C$ and $Z$ map each sublattice onto itself.

The rotation changes $\mathbf k$ by the reciprocal lattice vector $\mathbf G=(2\pi/a)(-1,1/\sqrt3,0)$. Relabelling the Bloch sum gives $\chi_j=e^{i\mathbf G\cdot\mathbf r_j}$. This equals $1$ on both $\alpha$ sublattices, $\omega$ on $\beta_1$ and $\omega^*$ on $\beta_2$.

The mirror sends $z$ to $c/2-z$ and reverses the sign of a $p_z$ orbital. Hence

$$\zeta_j=-e^{i\pi(1/2-2z_j/c)}=-\ell.$$

Compare with (7). For $\lambda=0$, the $\alpha$ pair spans $\mathrm H^{(0)}$ at energy $\Delta$, and the $\beta$ pair spans $\mathrm H^{(-1)}$ at energy $0$.

Spin multiplies $\chi$ by $\omega^\sigma$ and $\zeta$ by $-i\sigma$. So $Z=i\ell\sigma$, and the product $\ell\sigma$ in (14) is the mirror label of Section 6.

### Numbers

The compiled lattice constants are $a$ = 2.461 Å (Wikipedia) and $c$ = 6.7076 Å (Lebedeva 2016). They place H at $k_x$ = 1.70 Å⁻¹ and $k_z$ = 0.468 Å⁻¹.

Assume the model parameters $\gamma_0$ = 3 eV, $\gamma_1$ = 0.4 eV, $\Delta$ = 10 meV and $\lambda$ = 0.02 meV. The energies below are those of the model.

| States at H | $Z$ | $C$ | Double-valued content | Energy | Value (meV) |
|---|---|---|---|---|---|
| $\alpha_1\uparrow,\ \alpha_2\downarrow$ | $+i$ | $\omega,\omega^*$ | one irrep of dimension 2 | $\Delta+\lambda$ | 10.02 |
| $\alpha_1\downarrow,\ \alpha_2\uparrow$ | $-i$ | $\omega^*,\omega$ | one irrep of dimension 2 | $\Delta-\lambda$ | 9.98 |
| $\beta_1\downarrow,\ \beta_2\uparrow$ | $-i$ | $1,1$ | two of dimension 1, joined by $W$ | $\lambda$ | 0.02 |
| $\beta_1\uparrow,\ \beta_2\downarrow$ | $+i$ | $\omega^*,\omega$ | one irrep of dimension 2 | $-\lambda$ | -0.02 |

Spin–orbit coupling splits each fourfold level at H into two doublets, $2\lambda$ = 0.04 meV apart.

Below H, at $k_z=\pi/c-q$, we still have $f=0$ and $s=1$, but $g=2\gamma_1\sin(qc/2)$. The $\alpha$ levels become $\Delta\pm\sqrt{\lambda^2+g^2}$, so off the face they separate even for $\lambda=0$. At $q$ = 0.01 Å⁻¹ their separation is 53.7 meV.

At L, $s=0$ and $|f|=1$. Equation (14) gives 3.005 eV and -2.995 eV. Both levels are independent of $\lambda$ and remain fourfold.